\section*{Grain-boundary barriers in an SnO$_2$ film: which way does the mobility move?}

\subsection*{Setting and conventions}

An n-type SnO$_2$ film is modelled as a row of equal grains of length $L$ along the current. The grain boundaries are planes normal to the current, and the $c$ axis points along it.

\begin{itemize}
\item Donors: uniform density $N$, all ionised.
\item Traps: $Q_t$ per unit area of each boundary, neutral when empty, one electron each. They lie deep enough to take every electron offered until they are full.
\item Depleted regions: the charge of the free electrons is left out.
\item Free electrons: Maxwell--Boltzmann statistics, isotropic effective mass $m$. They cross the barrier without collisions.
\item Voltage: a drop $V_a\ll kT/e$ per grain, all of it at the boundary and split equally between its two sides.
\item Signs and symbols: $e>0$, $\varepsilon=\varepsilon_r\varepsilon_0$. The barrier $V_B$ is counted from the grain centre, where the electron density is $n_c$. The mobility is defined by $\mu=J/(e n_c E)$ with $E=V_a/L$, where $J$ and $E$ are magnitudes.
\end{itemize}

\subsection*{Barrier}

Full traps are balanced by a depleted layer of width $W$ on each side of the boundary, so $2WN=Q_t$. Poisson's equation gives a field that grows linearly across the layer, hence
\begin{equation}
V_B=\frac{eN}{\varepsilon}\int_0^W s\,ds=\frac{eNW^2}{2\varepsilon}.
\label{eq:poisson}
\end{equation}
The layers fit into the grain if $W\le L/2$, that is, if $NL\ge Q_t$. For $NL<Q_t$ the whole grain is depleted and $W=L/2$. Therefore
\begin{equation}
V_B=
\begin{cases}
\dfrac{eNL^2}{8\varepsilon}, & NL<Q_t,\\[2ex]
\dfrac{eQ_t^2}{8\varepsilon N}, & NL\ge Q_t.
\end{cases}
\label{eq:barrier}
\end{equation}
The first branch rises with $N$ and the second falls. They meet at the peak, $N^*=Q_t/L$.

\subsection*{Mobility}

The one-way flux at the barrier top is $n_c\sqrt{kT/2\pi m}\,e^{-eV_B/kT}$. The applied voltage lowers the barrier by $V_a/2$ from one side and raises it by $V_a/2$ from the other:
\begin{equation}
J=2en_c\sqrt{\frac{kT}{2\pi m}}\;e^{-eV_B/kT}\sinh\frac{eV_a}{2kT}.
\label{eq:current}
\end{equation}
To first order in $V_a$,
\begin{equation}
\mu=\frac{eL}{\sqrt{2\pi mkT}}\;e^{-\beta},\qquad \beta=\frac{eV_B}{kT}.
\label{eq:mobility}
\end{equation}
At fixed $L$, $Q_t$, $T$, $m$ and $\varepsilon$, the mobility has its minimum where the barrier peaks, at $N=N^*$.

\subsection*{Question}

The reference film has the assumed values $N=0.0004\,\mathrm{nm^{-3}}$, $Q_t=0.01\,\mathrm{nm^{-2}}$, $L=50\,\mathrm{nm}$ and $m=0.3\,m_e$, with $m_e$ the free-electron mass. It is held at $T=300\,\mathrm{K}$. The static dielectric constant parallel to $c$ is $\varepsilon_r=9.58$ (compiled value, Wang 2024, temperature not stated).

Here $NL=2Q_t$, so the grains keep an undepleted core and $N=2N^*$. What happens to $\mu$ under each of these changes, all other parameters being held fixed?

\begin{enumerate}
\item $N$ is doubled.
\item $N$ is halved.
\item $N$ is divided by 4.
\item $Q_t$ is tripled.
\item $L$ is doubled.
\item $L$ is doubled in the film of change 3.
\item $T$ is raised to $360\,\mathrm{K}$.
\end{enumerate}

\subsection*{Reasoning}

Let $\beta_0$ and $\mu_0$ belong to the reference film.

\textbf{1. Up.} The traps stay full, so twice the donor density needs half the layer width. Since $V_B\propto NW^2$, the barrier halves:
\[
\mu/\mu_0=e^{\beta_0/2}.
\]

\textbf{2. Down.} The layer width doubles and the core just vanishes. The barrier doubles, and the film sits at the mobility minimum:
\[
\mu/\mu_0=e^{-\beta_0}.
\]

\textbf{3. No change.} The first halving of $N$ doubles the barrier. The second takes place in a depleted grain, where $V_B\propto N$, and halves it again. The conductivity $en_c\mu$ does change: $n_c$ was $N$ and is now below $N/4$, because the traps hold the donated electrons. It falls by more than a factor of 4.

\textbf{4. Down.} The second branch of (\ref{eq:barrier}) would suggest a ninefold barrier. But a grain supplies $NL=2Q_t$ electrons per unit area, with $Q_t$ the old trap density, so one third of all the traps stay empty. The trapped charge doubles and the barrier grows fourfold:
\[
\mu/\mu_0=e^{-3\beta_0}.
\]

\textbf{5. Up.} The added length is undepleted core, so the barrier stays. There are half as many barriers per unit length:
\[
\mu/\mu_0=2.
\]

\textbf{6. Down, if $3\beta_0>\ln 2$.} The grain is depleted, so added length brings added trapped charge, and $V_B\propto L^2$. After doubling, $NL$ equals $Q_t$, so this branch holds up to the end of the change. The film of change 3 started from $\mu_0$, hence
\[
\mu/\mu_0=2e^{-3\beta_0}.
\]
The same change of grain size has opposite signs in changes 5 and 6.

\textbf{7. Up, if the barrier is high enough.} $V_B$ does not depend on $T$ here. From (\ref{eq:mobility}),
\begin{equation}
\frac{d\ln\mu}{d\ln T}=\beta-\frac12 .
\label{eq:slope}
\end{equation}
The exponential raises $\mu$ and the prefactor lowers it. For a step from $T$ to $T'$,
\[
\frac{\mu}{\mu_0}=\sqrt{\frac{T}{T'}}\;\exp\!\left[\beta_0\left(1-\frac{T}{T'}\right)\right].
\]

\subsection*{Calculation}

Reference film:
\begin{align*}
N^*&=0.0002\,\mathrm{nm^{-3}}, & W&=12.5\,\mathrm{nm},\\
V_B&=59.0\,\mathrm{mV}, & \beta_0&=2.28,\\
\frac{eL}{\sqrt{2\pi mkT}}&=950\,\mathrm{cm^2/(V\,s)}, & \mu_0&=96.8\,\mathrm{cm^2/(V\,s)}.
\end{align*}

Putting the changed parameters into (\ref{eq:barrier}) and (\ref{eq:mobility}) gives:

\begin{center}
\begin{tabular}{llrrr}
 & Change & $V_B$ (mV) & $\mu$ (cm$^2$/(V\,s)) & $\mu/\mu_0$\\
\hline
1 & $N\to 2N$ & 29.5 & 303 & 3.13\\
2 & $N\to N/2$ & 118 & 9.87 & 0.102\\
3 & $N\to N/4$ & 59.0 & 96.8 & 1.00\\
4 & $Q_t\to 3Q_t$ & 236 & 0.103 & 0.00106\\
5 & $L\to 2L$ & 59.0 & 194 & 2.00\\
6 & $N\to N/4$, $L\to 2L$ & 236 & 0.205 & 0.00212\\
7 & $T\to T'$ & 59.0 & 129 & 1.34\\
\end{tabular}
\end{center}

\begin{itemize}
\item Condition in change 6: $3\beta_0=6.85$ exceeds $\ln 2$, so the mobility falls.
\item Condition in change 7: $\beta$ drops from $2.28$ to $1.90$ during heating. It stays above $1/2$, so (\ref{eq:slope}) is positive throughout the step.
\item Largest response: tripling $Q_t$ divides the mobility by $944$. None of the other six changes alters it by so large a factor.
\end{itemize}

\subsection*{Rule}

Compare $NL$ with $Q_t$ before and after the change. With a core left, more donors lower the barrier and longer grains leave it alone. Without a core, more donors or longer grains raise it, and more traps do nothing. These numbers belong to the model film with its assumed $N$, $Q_t$, $L$ and $m$.